How do the spectrum and critical exponents of the transverse-field Ising chain follow from the Jordan-Wigner transformation?

Question

I am working with the chain H = −J Σ_j (σᶻ_j σᶻ_(j+1) + g σˣ_j). I would like to see, with no step skipped, how it turns into free fermions, and how one gets from there to the gap, the velocity and the exponents z and ν. What happens to the bond that closes the ring, and is the energy of one fermion the same thing as the gap of the spin chain? I also want the ground-state energy and ⟨σˣ⟩ at g = 1, and the singularity of d⟨σˣ⟩/dg there. Finally, what do these quantities come to for a chain of ⁸⁷Rb Rydberg atoms near its Z₂ ordering transition?

Answer

1. Premises and conventions

Take N spins ½ on a ring with spacing a, where N is even and at least 4, and site N + 1 is site 1. The σ are Pauli matrices, with eigenvalues ±1 and σˣσʸ = iσᶻ, and those of different sites commute. The Hamiltonian is

H = −J Σ_j (σᶻ_j σᶻ_(j+1) + g σˣ_j),   (1)

with an energy J > 0 and a pure number g > 0. The temperature is zero, so ⟨…⟩ means a ground-state average. Wave numbers k are dimensionless; the physical wave number is q = k/a.

The operator P = Π_j σˣ_j commutes with every σˣ_j and reverses every σᶻ_j. It therefore commutes with H, and since P² = 1 the states fall into an even sector, P = +1, and an odd sector, P = −1. This is the Z₂ symmetry.

In the σᶻ basis the off-diagonal elements of H are −Jg or zero, and repeated single flips connect any two configurations. By the Perron-Frobenius theorem the ground state at finite N is then nondegenerate and has positive amplitudes. P and the lattice translations permute the configurations, so they cannot change the sign of such a state: the ground state is even and translation invariant.

2. From spins to fermions

Define the string S_j as the product of σˣ_l over all l < j, with S_1 = 1, and set

c_j = ½ S_j (σᶻ_j − iσʸ_j).   (2)

The string squares to 1 and commutes with the operators of site j. The Pauli algebra then gives c_j² = 0, c_j c†_j + c†_j c_j = 1 and n_j ≡ c†_j c_j = ½(1 − σˣ_j).

For j < l, the string S_l contains σˣ_j, which anticommutes with σᶻ_j ∓ iσʸ_j, while all other factors commute. Hence c_j and c†_j anticommute with c_l and c†_l, and the c_j are canonical fermion operators. Inverting (2),

σˣ_j = 1 − 2n_j,   σᶻ_j = S_j (c†_j + c_j).   (3)

It follows that P = Π_j (1 − 2n_j) is +1 for an even number of fermions and −1 for an odd number.

In a bond with j < N the two strings cancel up to one factor, S_j S_(j+1) = 1 − 2n_j. From c n = c and c† n = 0 we have (c† + c)(1 − 2n) = c† − c, so

σᶻ_j σᶻ_(j+1) = (c†_j − c_j)(c†_(j+1) + c_(j+1)).   (4)

3. The bond that closes the ring

For the last bond write S_N = P(1 − 2n_N). From n c = 0 and n c† = c† we have (1 − 2n)(c† + c) = −(c† − c), which gives

σᶻ_N σᶻ_1 = −P (c†_N − c_N)(c†_1 + c_1).   (5)

P commutes with any product of two fermion operators, so within a sector it can be replaced by its eigenvalue. Equation (5) then has the form (4) if we define c_(N+1) = −c_1 in the even sector and c_(N+1) = +c_1 in the odd sector. Multiplying out (4) and inserting it in (1),

H = −JgN + 2Jg Σ_j n_j − J Σ_j (c†_j c_(j+1) + c†_j c†_(j+1) + h.c.),   (6)

where h.c. is the Hermitian conjugate of the two terms before it.

The spin chain is thus two quadratic fermion problems. From the antiperiodic one we keep the states with even fermion number, and from the periodic one those with odd fermion number.

4. Fourier transformation

Put c_j = (1/√N) Σ_k e^(ikj) c_k, with k defined modulo 2π. The two boundary conditions select the sets

K₊: k = (2m + 1)π/N (even sector),
K₋: k = 2mπ/N (odd sector),   (7)

with m = 0, …, N − 1. Fold these into −π < k ≤ π. Because N is even, K₊ consists of pairs ±k, whereas K₋ consists of pairs together with the two unpaired values 0 and π.

The orthogonality relation Σ_j e^(i(k−k′)j) = N δ_kk′ gives

Σ_j (c†_j c_(j+1) + h.c.) = Σ_k 2 cos k c†_k c_k,

Σ_j c†_j c†_(j+1) = Σ_k e^(ik) c†_k c†_(−k) = Σ_(0<k<π) 2i sin k c†_k c†_(−k).

The last step combines the terms k and −k by anticommutation; the terms k = 0 and π vanish because (c†_k)² = 0. Define

A_k = 2J(g − cos k),   B_k = 2J sin k.

The cosines sum to zero over either set, so the constant in (6) is −JgN = −½ Σ_k A_k. With n_k = c†_k c_k,

H = Σ_k A_k (n_k − ½) + Σ_(0<k<π) B_k (−i c†_k c†_(−k) + i c_(−k) c_k).   (8)

Different pairs ±k are now uncoupled.

5. Diagonalising one pair

Let Ψ be the column with entries c_k and c†_(−k). Since n_(−k) − 1 = −c_(−k) c†_(−k), the part of (8) that belongs to one pair is H_k = Ψ† M Ψ, where, row by row,

M = [ A_k , −iB_k ; iB_k , −A_k ].   (9)

M is Hermitian and traceless, with determinant −(A_k² + B_k²). Its eigenvalues are therefore ±ε_k, with ε_k² = 4J²[(g − cos k)² + sin²k], that is

ε_k = 2J w_k,   w_k = √(1 + g² − 2g cos k).   (10)

Define an angle θ_k by cos θ_k = A_k/ε_k and sin θ_k = B_k/ε_k, with θ_(−k) = −θ_k. The subtraction formulas for sine and cosine show that (cos(θ_k/2), i sin(θ_k/2)) is the eigenvector for +ε_k and (i sin(θ_k/2), cos(θ_k/2)) the one for −ε_k. Projecting Ψ on them gives the Bogoliubov operators

γ_k = cos(θ_k/2) c_k − i sin(θ_k/2) c†_(−k),
γ†_(−k) = −i sin(θ_k/2) c_k + cos(θ_k/2) c†_(−k).   (11)

The transformation is unitary, so the γ are again canonical fermions, and

H_k = ε_k (γ†_k γ_k − γ_(−k) γ†_(−k)) = ε_k (γ†_k γ_k + γ†_(−k) γ_(−k) − 1).   (12)

Each mode contributes −ε_k/2 when empty and costs ε_k to fill, so (10) is the fermion spectrum. If |0⟩ is the state without c fermions, the state annihilated by both γ_k and γ_(−k) is

[cos(θ_k/2) + i sin(θ_k/2) c†_k c†_(−k)] |0⟩,   (13)

as substitution in (11) confirms. It has even fermion number, and each γ† applied to it reverses the parity.

6. The fermion gap and the gap of the spin chain

Write the spectrum as

ε_k = 2J √[(1 − g)² + 4g sin²(k/2)].   (14)

Its minimum lies at k = 0 and defines the fermion gap

Δ = 2J |1 − g|,   (15)

which vanishes at g = 1 and nowhere else. To obtain the levels of the spins we must impose the parity rule of section 3.

In the even sector all modes are paired. The product of the states (13) is even and hence allowed. By section 1 it is the ground state, with energy

E₀ = −½ Σ_(k in K₊) ε_k.   (16)

The other even states contain an even number of γ fermions.

In the odd sector the unpaired modes enter (8) as A_0 (n_0 − ½) and A_π (n_π − ½), where the indexes are values of k. Here A_π = 2J(g + 1) = ε_π, but A_0 = 2J(g − 1) changes sign at g = 1. An odd number of modes must be filled. Since A_0 ≤ Δ ≤ ε_k, the lowest choice is to fill k = 0 alone. That mode then contributes A_0/2 = −Δ/2 + (Δ + A_0)/2, so the lowest odd level is

E₁ = −½ Σ_(k in K₋) ε_k + 2J max(g − 1, 0).   (17)

To compare the two sums, expand ε_k = Σ_r f_r e^(ikr) with integer r. Summing over K₋ gives N Σ_p f_(pN), and summing over K₊ gives N Σ_p (−1)^p f_(pN), so the difference contains the coefficients with |r| ≥ N and no others. Now w_k² = (g − e^(ik))(g − e^(−ik)) vanishes at k = ±i ln g, modulo 2π. For g ≠ 1 the function ε_k is thus analytic in the strip |Im k| < |ln g|, its Fourier coefficients fall exponentially, and the two sums differ by an amount that tends to zero as N → ∞. There are two cases.

For g > 1, E₁ − E₀ → Δ, while an even excitation costs at least 2Δ. The ground state is single and the gap of the spin chain is Δ.

For g < 1, E₁ − E₀ → 0, and the ground state becomes a doublet. Any further excitation must change two occupation numbers to preserve the parity, so the gap above the doublet tends to 2Δ. As g → 0 the doublet is spanned by the two ordered states with all σᶻ equal. The energy ε_k → 2J is then that of one broken bond, or domain wall, and a ring holds an even number of walls.

7. The velocity and z

At g = 1, equation (14) becomes ε_k = 4J |sin(k/2)|. For small k this is

ε = 2J|k| = ħv|q|,   v = 2Ja/ħ.   (18)

The dynamical exponent is defined by ε ∝ |q|^z at the critical point, so z = 1.

The finite ring gives the same exponent. At g = 1 the sums (16) and (17), taken over 0 ≤ k < 2π, are imaginary parts of geometric series:

E₀ = −2J Σ_m sin[(m + ½)π/N] = −2J / sin(π/(2N)),

E₁ = −2J Σ_m sin(mπ/N) = −2J cot(π/(2N)).

With (1 − cos x)/sin x = tan(x/2), their difference is

E₁ − E₀ = 2J tan(π/(4N)).   (19)

For large N this approaches πħv/(4L), where L = Na, so the critical gap scales as the inverse first power of the length.

8. The correlation length and ν

The state (13) has ⟨c†_k c_k⟩ = ½(1 − cos θ_k) and ⟨c_(−k) c_k⟩ = (i/2) sin θ_k. Transforming back to sites a distance ra apart, with 0 < r < N and sums over K₊,

⟨c†_j c_(j+r)⟩ = −(1/(2N)) Σ_k cos kr cos θ_k,

⟨c_j c_(j+r)⟩ = −(1/(2N)) Σ_k sin kr sin θ_k.

The ground state is the vacuum of operators linear in c and c†, so Wick's theorem applies. With σˣ = 1 − 2n, the connected spin correlation C(r) = ⟨σˣ_j σˣ_(j+r)⟩ − ⟨σˣ⟩² is

C(r) = 4(|⟨c_j c_(j+r)⟩|² − |⟨c†_j c_(j+r)⟩|²) = −G(r) G(−r),   (20)

where the difference of squares has been factorised with G(r) = (1/N) Σ_k cos(kr + θ_k). For N → ∞,

G(r) = (1/(2π)) ∫ e^(ikr) e^(iθ_k) dk over −π < k < π,

e^(iθ_k) = (g − e^(−ik))/w_k.

The square of e^(iθ_k) is (g − e^(−ik))/(g − e^(ik)), with a simple zero at k = i ln g and a simple pole at k = −i ln g. For g ≠ 1, e^(iθ_k) therefore has a square-root branch point at a distance |ln g| on each side of the real axis. By Darboux's theorem these nearest singularities fix the decay of its Fourier coefficients: both G(r) and G(−r) fall as e^(−ra/ξ) times a power of r, with

ξ = a / |ln g|.   (21)

We take this as the definition of the correlation length; by (20), C(r) decays over ξ/2. Near the transition ξ ≈ a/|1 − g|. The exponent ν is defined by ξ ∝ |1 − g|^(−ν), so ν = 1.

Equations (15), (18) and (21) combine to

Δξ/(ħv) = |1 − g| / |ln g| → 1 as g → 1.   (22)

This is the scaling relation Δ ∝ ξ^(−z) ∝ |1 − g|^(zν), with z = ν = 1.

9. Ground-state energy and transverse magnetisation

For N → ∞ the sum (16) becomes an integral with N/(2π) modes per unit k. Since ε_k is even in k,

E₀/N = −(J/π) ∫₀^π w_k dk.   (23)

From (1), ∂H/∂g = −J Σ_j σˣ_j. The ground state at finite N is nondegenerate and translation invariant, so the Hellmann-Feynman theorem gives ⟨σˣ⟩ = −(1/(JN)) dE₀/dg. We have ∂w_k/∂g = (g − cos k)/w_k = cos θ_k, which is bounded and continuous on 0 < k ≤ π for every g. The sum therefore again tends to an integral:

⟨σˣ⟩ = (1/π) ∫₀^π (g − cos k)/w_k dk.   (24)

At g = 1, w_k = 2 sin(k/2) and 1 − cos k = 2 sin²(k/2), so the integrand of (24) is sin(k/2). Using ∫₀^π sin(k/2) dk = 2 in (23) and (24),

E₀/N = −4J/π,   ⟨σˣ⟩ = 2/π   at g = 1.   (25)

10. The logarithmic divergence

Take N → ∞ first. For g ≠ 1 the integrand of (24) is smooth and can be differentiated under the integral sign. Its derivative is [w_k² − (g − cos k)²]/w_k³, so

d⟨σˣ⟩/dg = (1/π) ∫₀^π sin²k / w_k³ dk.   (26)

Let η = |1 − g| tend to zero, and split the integral at k₁ = √η, so that both k₁ and η/k₁ tend to zero.

Below k₁, equation (14) allows us to replace sin²k by k² and w_k² by η² + k², with relative errors of order η. This part of the integral is

∫₀^k₁ k²/(η² + k²)^(3/2) dk = arsinh(k₁/η) − k₁/√(η² + k₁²) ≈ ln(2k₁/η) − 1.

Above k₁ we can replace w_k by 2 sin(k/2), again with relative errors of order η, because η²/k₁² = η. The integrand becomes cos²(k/2)/(2 sin(k/2)), which is the derivative of ln tan(k/4) + cos(k/2). That function vanishes at k = π, so this part is

−ln tan(k₁/4) − cos(k₁/2) ≈ ln(4/k₁) − 1.

The relative errors multiply terms of order ln(1/η), and the products vanish as η → 0. In the sum of the two parts k₁ cancels, leaving

d⟨σˣ⟩/dg = −(1/π) ln|1 − g| + (ln 8 − 2)/π + terms that vanish as g → 1.   (27)

The coefficient and the constant are the same on both sides of the transition. A logarithm is integrable, so ⟨σˣ⟩ passes continuously through 2/π, with a vertical tangent. Equivalently, the first derivative of E₀/N with respect to g is continuous and the second diverges: the transition is continuous.

11. Illustration: a ring of ⁸⁷Rb Rydberg atoms

Model each atom as a fixed two-level system without decay. Let Q_j = ½(1 + Z_j) project on its Rydberg state, where X_j, Y_j, Z_j are the Pauli matrices of the two levels. A uniform drive has Rabi frequency Ω and detuning δ, both angular frequencies, and is treated in the rotating-wave approximation. Two excited nearest neighbours repel with energy V > 0, and the model has no interaction at longer range. In the rotating frame,

H_R = (ħΩ/2) Σ_j X_j − ħδ Σ_j Q_j + V Σ_j Q_j Q_(j+1).

Substituting for Q_j, and noting that each site belongs to two bonds,

H_R = (V/4) Σ_j Z_j Z_(j+1) + (ħΩ/2) Σ_j X_j + ½(V − ħδ) Σ_j Z_j + N(V/4 − ħδ/2).

Choose ħδ = V, which removes the term linear in Z. Then define σᶻ_j = (−1)^j Z_j, σˣ_j = −X_j and σʸ_j = −(−1)^j Y_j. This preserves the Pauli algebra and is consistent around the ring because N is even. Up to a constant, H_R becomes (1), with

J = V/4,   g = 2ħΩ/V.   (28)

The two ordered states of section 6 are now the two patterns in which every second atom is excited. The Z₂ ordering transition lies at ħΩ = V/2.

Assume a spacing a = 8 μm and an interaction V/h = 10 MHz, and take N = 60 atoms for the finite ring. The results below belong to the model with these assumed parameters. The detuning is δ/2π = 10 MHz, the coupling is J/h = 2.50 MHz, and the transition lies at Ω/2π = 5 MHz.

At the transition, (18) gives v = 251 m/s. By (25) the infinite chain has E₀/(Nh) = −3.18 MHz, without the constant, and ⟨σˣ⟩ = −⟨X⟩ = 0.637. By (19) the finite ring retains a gap (E₁ − E₀)/h = 65.5 kHz.

Now set Ω/2π = 5.5 MHz, which is g = 1.10 on the disordered side. Equation (15) gives Δ/h = 0.5000 MHz. Equation (21) gives ξ = 83.9 μm, or 10.5 spacings, and the ratio (22) is 1.05. The ring is 5.72 correlation lengths long, and its gap from the sums (16) and (17) is 0.5006 MHz, within one percent of Δ/h.

At this drive the integral (24) gives ⟨σˣ⟩ = 0.739. The integral (26) gives a slope d⟨σˣ⟩/dg = 0.672, compared with 0.758 from the two terms written out in (27). By (27), each further tenfold reduction of |1 − g| raises the slope by an amount that tends to (ln 10)/π = 0.733.